# Appendix: Metal thickness and threshold count in the gap between stacked sheets

## 1. Geometry, conventions and premises

Two parallel semiconductor sheets face each other across a gap. The spacing $s$ is the distance between their facing semiconductor surfaces, measured after the interlayer has formed, so that the whole interlayer lies inside $s$. Each facing surface carries an interlayer of thickness $t_i$, then a high-k film of thickness $t_k$, then a work-function metal of thickness $t$. The quantity $t$ is the total metal thickness on one face.

The derivation rests on these premises:

1. The surfaces are flat, and every film has the same thickness on both faces.
2. Film thicknesses add, and the films do not penetrate one another. Growth in the gap stops where two metal films meet.
3. The metal counts as unmerged as long as the two metal films do not overlap. The limiting case in which they touch in a plane is admitted.
4. Channel, dielectrics and metal composition are fixed, so that the threshold voltage is a function of $t$ alone.
5. The metal needs a minimum thickness $t_{\min}$, and two thicknesses count as separate levels if they differ by at least the resolvable step $q$.

The setting has a spacing of 10 nm, an interlayer of 0.8 nm and hafnium oxide of 1.6 nm as the high-k film. The minimum metal thickness is assumed to be 1.0 nm and the resolvable step is assumed to be 0.5 nm. The threshold counts below therefore belong to this model, while the thickness limit follows from the three given lengths.

Two quantities are sought: the largest unmerged metal thickness per face, $t_{\max}$, and the largest number $N$ of thresholds that thickness tuning can supply.

## 2. Wrong attempt

**This derivation is wrong, and so are its results. The subscript W marks its quantities.**

The gap contains an interlayer and a high-k film. Subtracting them from the spacing leaves the width open to metal:

$$g_W = s - t_i - t_k .$$

The metal grows from both faces, so each face receives half of this width:

$$t_W = \frac{g_W}{2} = \frac{s - t_i - t_k}{2} .$$

Levels start at $t_{\min}$ and follow one another at the step $q$, which gives the count

$$N_W = 1 + \left\lfloor \frac{t_W - t_{\min}}{q} \right\rfloor .$$

In the setting, the open width comes out as 7.6 nm, the metal limit as 3.8 nm per face, and the count as 6 thresholds.

**Wrong answer: 3.8 nm of metal per face and 6 thresholds.**

## 3. The symptom

The layers between the two semiconductor surfaces must fit into $s$. In order from the lower sheet to the upper one, they are interlayer, high-k, metal, metal, high-k, interlayer. With the metal thickness of the wrong attempt, their sum is

$$t_i + t_k + t_W + t_W + t_k + t_i = 2(t_i + t_k) + (s - t_i - t_k) = s + t_i + t_k .$$

The stack is thicker than the gap that is to hold it, by $t_i + t_k$. In the setting the layers add up to 12.4 nm in a gap of 10 nm, an excess of 2.4 nm.

A limiting case shows the same fault without numbers. Let the spacing shrink to $s = 2(t_i + t_k)$. The two high-k surfaces then touch, and no room is left for metal. The wrong formula nevertheless gives

$$t_W = \frac{2(t_i + t_k) - t_i - t_k}{2} = \frac{t_i + t_k}{2} > 0 .$$

It assigns a positive metal thickness to a gap that is already full of dielectric.

## 4. The faulty line

The fault lies in the first line of the attempt, $g_W = s - t_i - t_k$. It subtracts each dielectric layer once, although each layer coats both facing sheets. The gap contains two interlayers and two high-k films, so the line must read

$$g = s - 2t_i - 2t_k .$$

The later halving is correct, because the metal also grows on both faces. Applied to the faulty width, however, it charges each face with half of its own dielectric. The counting rule is correct as well, but it receives a metal limit that is too large.

## 5. Mended derivation

### Metal limit

Let $z$ run across the gap, with $z = 0$ at the semiconductor surface of the lower sheet and $z = s$ at that of the upper sheet. The metal on the lower sheet ends at

$$z_1 = t_i + t_k + t ,$$

and the metal on the upper sheet ends at

$$z_2 = s - t_i - t_k - t .$$

The opening that remains between the two metal surfaces is

$$w(t) = z_2 - z_1 = s - 2(t_i + t_k + t) .$$

The films are unmerged if $w(t) \ge 0$. Solving for $t$ gives

$$t \le t_{\max} = \frac{s}{2} - t_i - t_k .$$

Both checks of Section 3 are now passed. The six layers add up to $2(t_i + t_k) + 2t_{\max} = s$, and at $s = 2(t_i + t_k)$ the limit is $t_{\max} = 0$.

The sensitivity to the dielectric changes too. The mended formula gives $\partial t_{\max}/\partial t_k = -1$: a thicker high-k film takes its full extra thickness from the metal on the same face. The wrong formula gives $-1/2$ and so understates this loss by a factor of two.

### Threshold count

Assume $t_{\max} \ge t_{\min}$, which is the same as $s \ge 2(t_i + t_k + t_{\min})$. For a smaller spacing no admissible metal thickness exists, and the count is zero.

Let $t_1 < t_2 < \dots < t_N$ be levels that are pairwise resolvable. Neighbouring levels differ by at least $q$, so adding the $N - 1$ differences gives

$$(N - 1)\,q \le t_N - t_1 .$$

All levels lie between $t_{\min}$ and $t_{\max}$, hence $t_N - t_1 \le t_{\max} - t_{\min}$. With the abbreviation

$$x = \frac{t_{\max} - t_{\min}}{q}$$

it follows that $N - 1 \le x$. Since $N - 1$ is an integer,

$$N \le 1 + \lfloor x \rfloor = 1 + \left\lfloor \frac{s/2 - t_i - t_k - t_{\min}}{q} \right\rfloor .$$

The levels $t_j = t_{\min} + (j - 1)q$ reach this number, so the bound on the number of levels cannot be lowered. By premise 4, each level supplies one threshold voltage, and the number of thresholds cannot exceed the number of levels. The two numbers are equal if the threshold voltage takes a different value at each level, for which a strictly monotonic dependence on $t$ suffices.

If touching films were excluded, the condition would be $t < t_{\max}$ and the count would be $\lceil x \rceil$ for $x > 0$. This differs from $1 + \lfloor x \rfloor$ when $x$ is an integer. In the setting $x$ is 3.2, so both conventions give the same count.

### Spacing needed for a given count

Level $N$ fits if $t_{\min} + (N - 1)q \le t_{\max}$. Solved for the spacing, this reads

$$s \ge s_N = 2\left[t_i + t_k + t_{\min} + (N - 1)q\right] .$$

Each further threshold therefore costs $2q$ of spacing, which is 1.0 nm in the model. The wrong attempt leads instead to

$$s_{N,W} = t_i + t_k + 2\left[t_{\min} + (N - 1)q\right] ,$$

which is too small by $t_i + t_k$ for every $N$.

## 6. Size of the error in the setting

The two dielectric coatings together occupy 4.8 nm of the 10 nm spacing. The width open to metal is 5.2 nm, and each face can carry at most 2.6 nm. With the assumed $t_{\min}$ and $q$ this gives 4 thresholds.

| Quantity | Wrong attempt | Mended result | Error |
|---|---:|---:|---:|
| Width open to metal (nm) | 7.6 | 5.2 | 2.4 |
| Metal limit per face (nm) | 3.8 | 2.6 | 1.2 |
| Threshold count | 6 | 4 | 2 |

### Error of the metal limit

The difference of the two limits is

$$t_W - t_{\max} = \frac{t_i + t_k}{2} ,$$

independent of the spacing. Relative to the correct limit it is

$$\frac{t_W - t_{\max}}{t_{\max}} = \frac{t_i + t_k}{s - 2(t_i + t_k)} ,$$

which amounts to 46 % in the setting. At fixed dielectric thickness this fraction rises as the spacing is reduced, and it grows without bound as $s$ approaches $2(t_i + t_k)$ from above.

### Error of the count

The slip raises the argument of the floor function from $x$ to $x + \delta$, with

$$\delta = \frac{t_i + t_k}{2q} .$$

Let braces denote the fractional part, $\{x\} = x - \lfloor x \rfloor$. For $t_{\max} \ge t_{\min}$ the excess count is

$$N_W - N = \lfloor x + \delta \rfloor - \lfloor x \rfloor = \lfloor \delta \rfloor + \lfloor \{x\} + \{\delta\} \rfloor .$$

The last term is 0 or 1, because the sum of two fractional parts is less than 2. In the model $\delta$ is 2.4. The fractional parts of $x$ and $\delta$ add up to 0.60, which is less than 1, so the excess is $\lfloor \delta \rfloor$, that is, 2 thresholds.

### The levels one by one

The next table lists the levels that the wrong attempt promises. The opening is $w(t_j)$ at the given spacing, and a negative value means that the films would have to overlap. The last two columns give the spacing that each count requires, first correctly and then according to the slip.

| Level $j$ | $t_j$ (nm) | Opening $w(t_j)$ (nm) | Required $s_j$ (nm) | $s_{j,W}$, wrong (nm) |
|---:|---:|---:|---:|---:|
| 1 | 1.0 | 3.2 | 6.8 | 4.4 |
| 2 | 1.5 | 2.2 | 7.8 | 5.4 |
| 3 | 2.0 | 1.2 | 8.8 | 6.4 |
| 4 | 2.5 | 0.2 | 9.8 | 7.4 |
| 5 | 3.0 | -0.8 | 10.8 | 8.4 |
| 6 | 3.5 | -1.8 | 11.8 | 9.4 |

Levels 5 and 6 do not fit. A deposition aimed at either thickness fills the gap, and by premise 2 it leaves the same metal between the sheets: 2.6 nm per face. The intended difference between the two levels is lost there.

The first row exposes the slip once more. For a single threshold the wrong formula asks for a spacing of 4.4 nm, which is less than the 4.8 nm that the dielectrics occupy by themselves.

### Margin in the spacing

The thickest admissible level leaves an opening of

$$s - s_N = 2q\,\{x\} ,$$

which is 0.2 nm in the model. If the spacing falls short of its given value by more than this margin, level 4 merges and the count drops. In a stack with several gaps that share the same set of metal thicknesses, every gap must satisfy $w(t) \ge 0$, so the smallest spacing determines $t_{\max}$ and the count.

**Correct answer: at most 2.6 nm of unmerged metal per face and, with the assumed minimum thickness and step, at most 4 thresholds.**